# Dopant diffusion during silicon oxidation as a weighted defect sum

Let a substitutional dopant A in silicon have diffusivity $D^*$ in an inert ambient and $D$ during oxidation at the same temperature. Their ratio is dimensionless, so it can depend on the point-defect concentrations through dimensionless quantities such as

$$s=\frac{C_I}{C_I^*},\qquad v=\frac{C_V}{C_V^*},$$

where $C_I$ and $C_V$ are the concentrations of self-interstitials and vacancies and the star marks inert equilibrium. Suppose that each migration event needs one defect, either an interstitial or a vacancy, and that events do not interfere. The event rate is then linear in each concentration, and the two contributions add: $D/D^*=\alpha s+\beta v$. Since $D=D^*$ at $s=v=1$, we need $\alpha+\beta=1$. One number $f$ is left free:

$$\frac{D}{D^*}=f\,s+(1-f)\,v. \tag{1}$$

The argument fixes the form, but not the meaning of $f$, the range of validity, or the values of $s$ and $v$ that oxidation produces. These need the kinetics.

Take A to be immobile on its lattice site. It moves after capturing an interstitial, as a pair AI (or as a dopant atom kicked into an interstitial position, which obeys the same equations), or after capturing a vacancy, as a pair AV. Let $a_I$ and $a_V$ be the capture rates per dopant atom at inert defect concentrations, $g_I$ and $g_V$ the dissociation rates, and $d_I$ and $d_V$ the pair diffusivities. Doping is taken to be intrinsic, meaning below the intrinsic carrier density $n_i$, so that these coefficients do not depend on the dopant profile. Direct annihilation of a pair by the opposite defect is left out. With $A$, $P_I$ and $P_V$ for the concentrations of isolated dopants and of the two pairs,

$$\begin{aligned}
\partial_t A&=-(a_Is+a_Vv)A+g_IP_I+g_VP_V,\\
\partial_t P_I&=a_IsA-g_IP_I+d_I\,\partial_x^2P_I,\\
\partial_t P_V&=a_VvA-g_VP_V+d_V\,\partial_x^2P_V.
\end{aligned}\tag{2}$$

Adding the three equations cancels every reaction term:

$$\partial_t(A+P_I+P_V)=\partial_x^2(d_IP_I+d_VP_V). \tag{3}$$

If pairs form and dissolve quickly compared with the evolution of the profile, capture balances dissociation locally, so $P_I=a_IsA/g_I$ and $P_V=a_VvA/g_V$. If in addition few dopants are paired, the left side is $\partial_tA$. Equation (3) becomes $\partial_tA=-\partial_xJ$ with

$$J=-\partial_x(DA),\qquad D=\frac{d_Ia_I}{g_I}s+\frac{d_Va_V}{g_V}v. \tag{4}$$

Setting $s=v=1$ gives $D^*=d_Ia_I/g_I+d_Va_V/g_V$. Dividing $D$ by $D^*$ reproduces (1) and identifies

$$f=\frac{d_Ia_I/g_I}{D^*},$$

the share of the inert diffusivity carried by interstitials.

The diffusivity in (4) stands inside the derivative. Written out, $J=-D\,\partial_xA-A\,\partial_xD$, and the second term is a drift towards regions where the dopant is less mobile. At zero flux $DA$ is uniform, so $A$ varies as $1/D$. As a numerical test, equations (2) were solved for their zero-flux state with $f=0.5$, $v=1/s$ and $s=3+2\cos(\pi x/L)$, where $L$ is 120 times the length $\sqrt{d_I/g_I}$. The dopant concentration varied by a factor 2.60 across the sample, while $DA$ was uniform to $7\times10^{-4}$ of its value. Where defects are uniform the drift vanishes and (4) is ordinary diffusion.

Local pair equilibrium fails for steep profiles. For uniform defects, insert a profile proportional to $e^{ikx-\Gamma t}$ into (2), with $\Gamma$ much smaller than the dissociation rates. The pair equation gives $P_I=a_IsA/(g_I+k^2d_I)$, and similarly for AV. From (3), $\Gamma A=k^2(d_IP_I+d_VP_V)$, and therefore

$$D(k)=\frac{\Gamma}{k^2}=D^*\left[\frac{fs}{1+k^2\lambda_I^2}+\frac{(1-f)v}{1+k^2\lambda_V^2}\right],\qquad \lambda_{I,V}^2=\frac{d_{I,V}}{g_{I,V}}. \tag{5}$$

A pair lives for a mean time $1/g$ and has mean-square displacement $2d/g=2\lambda^2$ along $x$ during that life. Neither quantity contains $s$ or $v$. In this model oxidation makes migration events more or less frequent, without changing their length. Equation (5) was compared with the slowest decay rate of (2) at $k\lambda_I=0.5$ and $k\lambda_V=0.25$, for $f=0.3$ and $(s,v)=(1,1)$, $(5,0.2)$ and $(3,0.8)$. The largest relative difference was $1.6\times10^{-5}$.

In an oxidation experiment $s$ and $v$ usually change with time. Consider a buried layer far from the surfaces, in defects that are uniform across it. Multiply (3) by $x^2$, measured from the centre of the layer, and integrate by parts twice. The boundary terms vanish, and $\int x^2\partial_x^2F\,dx=2\int F\,dx$, so the variance $w^2$ obeys

$$w^2(t)=w_0^2+2D^*\int_0^t\left[f\,s(t')+(1-f)\,v(t')\right]dt'. \tag{6}$$

The measured ratio is thus (1) with $s$ and $v$ replaced by their time averages. For $f=0.3$, $s=1+4e^{-3t/T}$ and $v=s^{-1/2}$, with $T$ equal to $10^4$ lifetimes of AI, direct integration of the kinetics gave 0.99993 times the variance growth predicted by (6).

Now consider what the interface does to $s$. As silicon turns into oxide, a small part of its atoms enters the crystal as interstitials, with flux $G$ per unit area. The interface also absorbs excess interstitials, at a rate taken as linear, $\sigma(C_I-C_I^*)$, where $\sigma$ is a velocity. If there is no other sink, the two rates are equal in the steady state:

$$G=\sigma C_I^*(s-1)\quad\Longrightarrow\quad s=1+\frac{G}{\sigma C_I^*}. \tag{7}$$

This raises $s$ above 1. It does not yet explain retardation. If vacancies stayed at $v=1$, equation (1) would read $D/D^*=1+f(s-1)$, which is at least 1 for every dopant. Retardation under interstitial injection therefore requires vacancy depletion.

Depletion comes from recombination. An interstitial and a vacancy annihilate to a perfect lattice site, and the reverse process creates pairs of them thermally. The net rate per volume is

$$\mathcal R=k_r(C_IC_V-C_I^*C_V^*)=k_rC_I^*C_V^*(sv-1),$$

which vanishes at inert equilibrium, as it must. Where $s$ is held constant and no vacancies flow in, $C_V^*\,dv/dt=-\mathcal R$ gives

$$\frac{dv}{dt}=-k_rC_I^*(sv-1),\qquad v=\frac1s+\left(1-\frac1s\right)e^{-t/\tau},\qquad \tau=\frac{1}{k_rC_I^*s}. \tag{8}$$

After a few $\tau$ the mass-action relation $sv=1$ holds. It can also hold throughout a crystal: uniform $s$ from (7) with $v=1/s$ makes both diffusion terms and $\mathcal R$ vanish, so it is a steady state if the surfaces do not supply vacancies. A coupled calculation was started from $s=v=1$ in a slab closed to vacancies, with $G/(\sigma C_I^*)=2$. It ended at $s=3.000$ and $v=0.333$, and $sv$ did not fall below 1 during the transient, within numerical accuracy. In that slab the vacancy diffusivity was 0.3 times the interstitial one. If vacancies are the faster species, they drain from deep regions towards the surface before interstitials arrive, and $sv$ can fall below 1 there for a time.

With $v=1/s$, the deviation of the diffusivity ratio from 1 can be factorized:

$$\frac{D}{D^*}-1=\frac{fs^2-s+1-f}{s}=\frac{f(s^2-1)-(s-1)}{s}=\frac{(s-1)\left[f(s+1)-1\right]}{s}. \tag{9}$$

For $s>1$ the sign is that of the square bracket. The dopant is retarded if $f<1/(1+s)$ and enhanced if $f>1/(1+s)$. Boron, with $f$ near 1, has $D/D^*\approx s$. Antimony, with $f$ near 0, has $D/D^*\approx1/s$ as long as $fs^2$ is much smaller than 1. The same injected interstitials speed up the first by assisting it and slow the second by removing the vacancies it needs.

The threshold depends on $s$. For a small supersaturation, $s=1+\varepsilon$, equation (9) gives $D/D^*-1\approx(2f-1)\varepsilon$, and the dividing value is $f=1/2$. As $s$ grows the threshold falls, so a dopant with $f$ somewhat below one half is first retarded and then enhanced. The change occurs at $s=(1-f)/f$. For $f=0.4$, a rough value for arsenic, this is $s=1.5$.

The case $s<1$ follows from the same formula. The factor $s-1$ is then negative, and retardation requires $f>1/(1+s)$. This applies to a surface that injects vacancies, as direct thermal nitridation of silicon does: antimony is then accelerated, and boron is slowed as long as $s>(1-f)/f$, about 0.05 for $f=0.95$. Equation (1) with $sv=1$ is unchanged under the exchange $s\to1/s$, $f\to1-f$, which expresses the equal standing of the two defects.

Retardation has a limit. Setting the derivative of $fs+(1-f)/s$ to zero gives $f=(1-f)/s^2$, hence

$$s_{\min}=\sqrt{\frac{1-f}{f}},\qquad \left(\frac{D}{D^*}\right)_{\min}=2\sqrt{f(1-f)}. \tag{10}$$

The second derivative, $2(1-f)/s^3$, is positive, so this is a minimum. Beyond it the small interstitial share, multiplied by a growing $s$, outweighs the further loss of vacancies.

Equation (10) turns a measured retardation into a bound on $f$ that does not require knowledge of $s$. Let $R<1$ be the measured ratio under interstitial injection. More generally than for $sv=1$, suppose $s\ge1$ and $sv\ge1$. In uniform defects that start at $s=v=1$, this allows for incomplete recombination while $s$ rises or is steady. If $s$ falls later in the run, $v$ can lag below $1/s$, but in uniform defects with $s\ge1$ the bound still holds. Dividing the rate equation in (8) by $v$ and averaging over the run gives $\langle s\rangle\ge\langle1/v\rangle\ge1/\langle v\rangle$, because $v$ ends no higher than its initial value 1. The steps below then apply with $\langle s\rangle$ and $\langle v\rangle$ in place of $s$ and $v$. In non-uniform defects the condition is not guaranteed: if vacancies diffuse much faster than interstitials, a deep layer measured before interstitials have filled the wafer can violate the bound. The arithmetic mean of two positive numbers is not below their geometric mean, so

$$fs+(1-f)v\ge2\sqrt{f(1-f)sv}\ge2\sqrt{f(1-f)}.$$

The right side is constant in time, so the inequality survives the averaging in (6). Squaring $R\ge2\sqrt{f(1-f)}$ gives $f^2-f+R^2/4\ge0$. This leaves two ranges of $f$, one below the smaller root and one above the larger. The upper range has $f>1/2$, for which $fs+(1-f)v\ge fs+(1-f)/s\ge1$ by (9), in conflict with $R<1$. Therefore

$$f\le\frac{1-\sqrt{1-R^2}}{2}. \tag{11}$$

For numbers, take boron and antimony marker layers 2 µm below the surface of a silicon wafer during 30 min of dry oxidation near 1100 °C. The supersaturation $s=3$ is an input, as are $f=0.95$ for boron and $f=0.02$ for antimony. Complete recombination gives $v=1/3$, and

$$\begin{aligned}
\text{boron:}\quad &0.95\times3+0.05\times0.333=2.87,\\
\text{antimony:}\quad &0.02\times3+0.98\times0.333=0.387.
\end{aligned}$$

The threshold is $f=1/(1+3)=0.25$, and the two dopants lie on opposite sides of it. Arsenic with $f=0.4$ lies above it and has the ratio 1.40. With vacancies left at $v=1$, antimony would have the ratio 1.04, a slight enhancement.

The inert diffusivities are taken as $1.5\times10^{-13}$ cm²/s for boron and $1.0\times10^{-14}$ cm²/s for antimony, and both layers start with standard deviation $w_0=50$ nm. The antimony value is a round input; common fits give roughly twice as much at this temperature, which would enlarge both antimony widths below but leave the diffusivity ratios unchanged. For boron the oxidizing value is $4.30\times10^{-13}$ cm²/s, so $2Dt=2\times4.30\times10^{-13}\times1800$ cm² $=1.55\times10^5$ nm². Then $w=\sqrt{2500+1.55\times10^5}$ nm $\approx397$ nm, against 238 nm in an inert ambient. The layer depth is five times the larger width, which justifies ignoring the surface in (6). For antimony the same steps give 62 nm during oxidation and 78 nm without it.

Antimony's ratio of 0.387 inserted in (11) yields $f\le0.039$. This is about twice the input 0.02, as a bound may be: equality would need the supersaturation of (10), which is $s=7$ for $f=0.02$, where the ratio would be 0.28.

Two dopants with known $f_1\ne f_2$, exposed to the same defects, determine both averages. Solving the two copies of (1) for ratios $R_1$ and $R_2$ gives

$$\langle s\rangle=\frac{(1-f_2)R_1-(1-f_1)R_2}{f_1-f_2},\qquad
\langle v\rangle=\frac{f_1R_2-f_2R_1}{f_1-f_2}. \tag{12}$$

The example's ratios return 3.00 and 0.333. In an experiment with varying $s$, the product of the averages would exceed 1 even with perfect mass action, because $\langle s\rangle\langle1/s\rangle\ge1$ by the Cauchy–Schwarz inequality. A product above 1 is therefore not in itself evidence of incomplete recombination.

Whether $sv=1$ is reached depends on $k_r$. Its diffusion limit follows from letting defects of one kind diffuse to a partner that absorbs them at capture radius $a$. The relative diffusivity is $D_I+D_V$. A steady inward current $K$ obeys $K=4\pi r^2(D_I+D_V)\,dc/dr$. Integration from $c(a)=0$ to $c(\infty)=c_\infty$ gives $c_\infty=K/[4\pi a(D_I+D_V)]$, so

$$k_r=\frac{K}{c_\infty}=4\pi a(D_I+D_V). \tag{13}$$

Rough values are $a=0.5$ nm, $D_I=10^{-5}$ cm²/s, $D_V=5\times10^{-6}$ cm²/s and $C_I^*=C_V^*=10^{13}$ cm⁻³. They give $k_r=9.4\times10^{-12}$ cm³/s and $\tau=3.5$ ms, negligible beside 30 min. An energy barrier $E$ to recombination would multiply $\tau$ by roughly $e^{E/k_BT}$, if a prefactor that depends on the width of the barrier is ignored. With $k_BT=0.118$ eV, a barrier of 1.28 eV makes $\tau$ one tenth of the run. If $s$ is constant throughout the crystal from the start, (8) raises the average $v$ by about $0.667\times0.1=0.067$, and antimony's ratio rises from 0.39 to about 0.45. Vacancies arriving from parts of the wafer that interstitials have not yet filled raise both somewhat further.

A larger correction arises if the interface supplies vacancies. Suppose it holds $v(0)=1$ while $s$ is uniform. In the steady state $D_VC_V^*v''=\mathcal R$, or $v''=\kappa^2(v-1/s)$, with

$$v=\frac1s+\left(1-\frac1s\right)e^{-\kappa x},\qquad \kappa^2=\frac{k_rC_I^*s}{D_V}. \tag{14}$$

Here $1/\kappa=1.33$ µm, comparable with the layer depth, and $v(2\ \text{µm})=0.48$ instead of 0.33. The recombining vacancies also consume interstitials. Both defects disappear at the same rate, so $D_IC_I^*s''=D_VC_V^*v''$. With vanishing gradients at depth, two integrations give

$$s(0)-s(x)=r\,[1-v(x)],\qquad r=\frac{D_VC_V^*}{D_IC_I^*}=0.5. \tag{15}$$

Solving the coupled equations with the surface value held at $s(0)=3$ gives $s=2.76$ and $v=0.51$ at the layer. The local ratios become 2.64 for boron, 8% lower than before, and 0.56 for antimony, 44% higher. The signs of both effects persist, but antimony is much the more sensitive, because its diffusivity follows $v$.

A slow reaction and a vacancy-supplying interface together are more damaging than either alone. With the 1.28 eV barrier, $\kappa^{-1}$ grows as $\sqrt\tau$, to about 300 µm. Equation (14) then puts $v$ at the layer within 1% of 1 in the steady state, and the retardation disappears. Within this model, a clear retardation at such a depth excludes that combination.

The remaining corrections are smaller or less direct. Interstitials need a time of order $(500\ \text{µm})^2/D_I=250$ s to cross the wafer, 14% of the run, so a constant $s$ is an idealization at early times. The oxide, 80 nm thick, consumes 35 nm of silicon, under 2% of the layer depth. For a migration length of 5 nm, the correction $k^2\lambda^2$ in (5) at $k=1/w_0$ is 1% initially, and it shrinks as the layer broadens. It alters the shape of the profile but not the variance, because (6) depends only on the total number of pairs. At a peak doping of $10^{18}$ cm⁻³ and $n_i=10^{19}$ cm⁻³, charge neutrality with $np=n_i^2$ gives a majority-carrier density of $1.05\,n_i$. A pair concentration proportional to that density would rise by 5% at the peak and by less elsewhere. By (3), the variance grows with the total number of pairs, so its growth rate changes by less than 5%.

If the surfaces supply no vacancies and the back surface absorbs no interstitials, the supersaturation requires few atoms. Filling the wafer with excess interstitials, including those that annihilate vacancies, takes

$$\left[(s-1)C_I^*+\left(1-\frac1s\right)C_V^*\right]\times0.05\ \text{cm}=1.3\times10^{12}\ \text{cm}^{-2}.$$

The oxide has consumed $1.8\times10^{17}$ silicon atoms per cm², so a net fraction of $8\times10^{-6}$ is enough. This counts the atoms stored or annihilated in the crystal, not those injected and reabsorbed at the interface. A back surface that held $s=1$ would draw a further flux $D_IC_I^*(s-1)/(0.05\ \text{cm})=4\times10^{9}$ cm⁻² s⁻¹ and raise the fraction to about $5\times10^{-5}$. An interface that supplies vacancies raises the demand, because recombination then continues throughout the run. By (14) it consumes interstitials at the rate $D_VC_V^*(1-1/s)\kappa=2.5\times10^{11}$ cm⁻² s⁻¹, which over 30 min amounts to roughly a quarter of a percent of the oxidized atoms.

In real silicon, oxidation is observed to enhance boron diffusion and retard antimony diffusion, which is the pattern obtained here. A supersaturation of a few is a reasonable rough figure near 1100 °C; it varies with temperature, oxidation rate and surface orientation. The point-defect concentrations and diffusivities are uncertain by more than an order of magnitude, so the recombination time and the depth $1/\kappa$ are estimates of scale. Real wafers also contain impurities and extended defects that trap point defects, which (7) omits. Device source and drain regions break the assumption of intrinsic doping: at $10^{20}$ cm⁻³ the neutrality condition gives about $10\,n_i$, and a pair concentration proportional to the carrier density is then ten times larger per dopant atom. If the interstitial and vacancy channels respond differently, $f$ itself changes, and a value found in lightly doped marker layers cannot be carried over. The numerical output below lists the values used here.

## Values computed for the example and the checks

```
test: variance, kinetics / weighted sum = 0.99993
test: largest relative error of D(k) = 1.6e-05
test: zero-flux spread of D*C_A = 7.0e-04
test: zero-flux max/min of C_A = 2.599
test: slab final s = 3.0000, v = 0.3333
test: slab smallest s*v in transient = 1.000000
input: temperature = 1100 C, kT = 0.1183 eV
input: oxidation time = 30 min
input: supersaturation s = 3.0
input: f boron, arsenic, antimony = 0.95, 0.4, 0.02
input: inert D boron = 1.5e-13 cm2/s
input: inert D antimony = 1.0e-14 cm2/s
input: initial layer width (std dev) = 50 nm
input: layer depth = 2.0 um
input: C_I*, C_V* = 1e+13, 1e+13 cm^-3
input: D_I, D_V = 1e-05, 5e-06 cm2/s
input: capture radius = 0.5 nm
input: oxide = 80 nm, wafer = 500 um
input: SiO2 units, Si atoms = 2.2e+22, 5.0e+22 cm^-3
input: peak doping, n_i = 1e+18, 1e+19 cm^-3
input: migration length = 5 nm
vacancy ratio v = 1/s = 0.3333
D/Dstar boron = 2.8667
D/Dstar arsenic = 1.4000
D/Dstar antimony = 0.3867
D oxidizing boron = 4.300e-13 cm2/s
D oxidizing antimony = 3.867e-15 cm2/s
antimony ratio if vacancies stayed at v=1 = 1.0400
retardation threshold f = 0.2500
antimony minimum ratio = 0.2800 at s = 7.000
upper bound on f from antimony ratio = 0.0389
boron width inert, oxidizing = 237.7, 396.6 nm
antimony width inert, oxidizing = 78.1, 62.4 nm
recombination coefficient = 9.425e-12 cm3/s
recombination time = 3.537 ms
barrier making that time 1/10 of the run = 1.28 eV
vacancy decay length 1/kappa = 1.330 um
transport ratio r = 0.50
vacancy source, uniform s: v at layer = 0.4815
vacancy source, coupled: s, v at layer = 2.7562, 0.5125
vacancy source, coupled: boron ratio = 2.6441
vacancy source, coupled: antimony ratio = 0.5574
wafer filling time L^2/D_I = 250 s, share of run = 0.139
net interstitials needed by wafer = 1.333e+12 cm^-2
silicon atoms oxidized = 1.760e+17 cm^-2
fraction that must enter crystal = 7.58e-06
silicon consumed = 35.2 nm, share of depth = 0.0176
majority carriers / n_i at peak = 1.0512
(migration length / initial width)^2 = 0.0100
```
